# Cotangent Poisson coupling and a mesh violating the maximum principle: test program

```python
"""
Result under test: for linear finite elements in 2D, the Poisson coupling of two
vertices is w = (cot alpha + cot beta)/2, alpha and beta being the angles that
face their shared edge. For 100 and 100 degrees w = cot(100 deg) < 0, and a mesh
with one free vertex O and four fixed vertices A, C, B, D then gives a potential
at O outside the range of the boundary values.
Symbols: w = -K_ij/eps (K stiffness matrix, eps permittivity); delta = angle
between OA and OC; L = |OA|; V = potential of A. Lengths in units of L unless
a name says nm; potentials in units of V unless a name says volt or mV,
except shift_coarse and shift_fine, which are in mV.
"""
import numpy as np
from scipy import constants as const
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

rng = np.random.default_rng(4)


def cot(angle):
    return 1.0 / np.tan(angle)


def hats(points, triangles):
    """Gradients of the hat functions (triangle, xy, vertex) and the areas."""
    corners = points[triangles]
    matrix = np.concatenate([np.ones(corners.shape[:2] + (1,)), corners], axis=2)
    return np.linalg.inv(matrix)[:, 1:, :], 0.5 * np.abs(np.linalg.det(matrix))


def stiffness(points, triangles, eps=None):
    """Integral of eps grad(hat_i).grad(hat_j), from the definition."""
    grads, areas = hats(points, triangles)
    weight = areas if eps is None else areas * np.asarray(eps)
    local = np.einsum('tai,taj,t->tij', grads, grads, weight)
    rows = np.repeat(triangles, 3, axis=1).ravel()
    cols = np.tile(triangles, (1, 3)).ravel()
    n = len(points)
    return coo_matrix((local.ravel(), (rows, cols)), shape=(n, n)).tocsr()


def apex(angle, share):
    """Point above the edge (0,0)-(1,0) that sees it under the given angle."""
    left = share * (np.pi - angle)
    right = np.pi - angle - left
    radius = np.sin(right) / np.sin(angle)
    return np.array([radius * np.cos(left), radius * np.sin(left)])


def edge_pair(alpha, beta, share1=0.5, share2=0.5):
    upper = apex(alpha, share1)
    lower = apex(beta, share2) * np.array([1, -1])
    return np.array([[0, 0], [1, 0], upper, lower], float)


PAIR = np.array([[0, 1, 2], [0, 1, 3]])


def circumcentre(p, q, r):
    return np.linalg.solve(2 * np.array([q - p, r - p]),
                           np.array([q @ q - p @ p, r @ r - p @ p]))


# Cotangent law, its sine form, and the circumcentre reading, on random pairs
for trial in range(200):
    alpha, beta = np.radians(rng.uniform(20, 140, 2))
    pts = edge_pair(alpha, beta, *rng.uniform(0.2, 0.8, 2))
    eps_pair = rng.uniform(1, 12, 2)
    w_def = -stiffness(pts, PAIR)[0, 1]
    assert abs(w_def - (cot(alpha) + cot(beta)) / 2) < 1e-10
    assert abs(w_def - np.sin(alpha + beta)
               / (2 * np.sin(alpha) * np.sin(beta))) < 1e-10
    w_eps = -stiffness(pts, PAIR, eps_pair)[0, 1]
    assert abs(w_eps - (eps_pair @ [cot(alpha), cot(beta)]) / 2) < 1e-9
    gap_y = (circumcentre(pts[0], pts[1], pts[2])
             - circumcentre(pts[0], pts[1], pts[3]))[1]
    assert abs(gap_y - w_def) < 1e-9

hundred = np.radians(100)
pair100 = edge_pair(hundred, hundred)
w100 = -stiffness(pair100, PAIR)[0, 1]
assert w100 < 0 and abs(w100 - cot(hundred)) < 1e-12
centre_up = circumcentre(*pair100[[0, 1, 2]])[1]
assert centre_up < 0

# Angle sum below 180 degrees but unequal permittivities
eps_si, eps_ox = 11.7, 3.9
w_mixed = -stiffness(edge_pair(hundred, np.radians(70)), PAIR,
                     [eps_si, eps_ox])[0, 1]
w_same = -stiffness(edge_pair(hundred, np.radians(70)), PAIR)[0, 1]
assert w_mixed < 0 < w_same

# With uniform permittivity, three outer vertices can never give a negative
# coupling to the inner one
star3 = np.array([[0, 1, 2], [0, 2, 3], [0, 3, 1]])
for trial in range(500):
    outer = rng.normal(size=(3, 2))
    inner = rng.dirichlet([2, 2, 2]) @ outer
    row = -stiffness(np.vstack([inner, outer]), star3).toarray()[0, 1:]
    assert row.min() > -1e-9 * row.max()


# Kite mesh: vertex order O, A, C, B, D
def kite(delta):
    r = 0.5 / np.cos(delta)
    c = r * np.array([np.cos(delta), np.sin(delta)])
    return np.array([[0, 0], [1, 0], c, [-r, 0], c * [1, -1]], float)


BAD = np.array([[0, 1, 2], [0, 2, 3], [0, 3, 4], [0, 4, 1]])
FLIPPED = np.array([[1, 2, 4], [0, 2, 4], [0, 2, 3], [0, 3, 4]])


def boundary_nodes(triangles):
    edges = np.sort(np.vstack([triangles[:, [0, 1]], triangles[:, [1, 2]],
                               triangles[:, [2, 0]]]), axis=1)
    unique, counts = np.unique(edges, axis=0, return_counts=True)
    return np.unique(unique[counts == 1])


def solve(points, triangles, data, source=0.0):
    """-Laplace(u) = source, u = data on the outline."""
    matrix = stiffness(points, triangles)
    areas = hats(points, triangles)[1]
    load = np.bincount(triangles.ravel(), np.repeat(areas / 3, 3),
                       minlength=len(points)) * source
    fixed = boundary_nodes(triangles)
    free = np.setdiff1d(np.arange(len(points)), fixed)
    u = np.zeros(len(points))
    u[fixed] = data[fixed]
    rhs = (load - matrix @ u)[free]
    u[free] = spsolve(matrix[free][:, free].tocsc(), rhs)
    return u, free, matrix


for degrees in (25, 35, 40, 44, 46, 55):
    d = np.radians(degrees)
    u_test = solve(kite(d), BAD, np.array([0, 1, 0, 0, 0.]))[0][0]
    closed = -np.cos(2 * d) / (1 + 2 * np.sin(2 * d) * cot(d / 2))
    assert abs(u_test - closed) < 1e-12
    assert (u_test < 0) == (180 - 2 * degrees > 90)

delta = np.radians(40)
points = kite(delta)
u_bad, _, K_bad = solve(points, BAD, np.array([0, 1, 0, 0, 0.]))
u_over = solve(points, BAD, np.array([0, 0, 1, 1, 1.]))[0][0]
u_flip, _, K_flip = solve(points, FLIPPED, np.array([0, 1, 0, 0, 0.]))
w_bad = -K_bad.toarray()[0, 1:]
w_flip = -K_flip.toarray()[0, 1:]
assert abs(w_bad[0] - w100) < 1e-12
assert abs(w_bad[1] - (cot(delta) + cot(delta / 2)) / 2) < 1e-12
assert abs(w_bad[2] - cot(delta / 2)) < 1e-12
assert u_bad[0] < 0 and u_over > 1
assert abs((u_over - 1) + u_bad[0]) < 1e-12
assert w_flip.min() > -1e-12 and abs(u_flip[0]) < 1e-12
w_CD = -K_flip[2, 4]
assert w_CD > 0

# The undershoot lowers the Dirichlet energy of the coarse trial function
u_zero = u_bad.copy()
u_zero[0] = 0
energy_bad = 0.5 * u_bad @ (K_bad @ u_bad)
energy_zero = 0.5 * u_zero @ (K_bad @ u_zero)
assert energy_bad < energy_zero


def refine(pts, triangles):
    pts, middle, new = list(map(tuple, pts)), {}, []

    def mid(i, j):
        key = (min(i, j), max(i, j))
        if key not in middle:
            middle[key] = len(pts)
            pts.append(((pts[i][0] + pts[j][0]) / 2, (pts[i][1] + pts[j][1]) / 2))
        return middle[key]

    for a, b, c in triangles.tolist():
        ab, bc, ca = mid(a, b), mid(b, c), mid(c, a)
        new += [[a, ab, ca], [ab, b, bc], [ca, bc, c], [ab, bc, ca]]
    return np.array(pts), np.array(new)


def outline_data(pts):
    """Linear from 1 at A to 0 at C and D, zero along C-B-D."""
    x_c = points[2, 0]
    return np.maximum(0, (pts[:, 0] - x_c) / (1 - x_c))


def family(triangles, levels=6):
    pts, tri, record = points, triangles, []
    for level in range(levels + 1):
        u, free, matrix = solve(pts, tri, outline_data(pts))
        record.append((u[0], u[free].min()))
        if level < levels:
            pts, tri = refine(pts, tri)
    return record, pts, tri, matrix, free


history, fine_pts, fine_tri, fine_K, fine_free = family(BAD)
history_flip = family(FLIPPED)[0]
u_ref = history[-1][0]
assert abs(u_ref - history_flip[-1][0]) < 1e-3
assert 0 < u_ref < 1
inner_block = fine_K[fine_free][:, fine_free].tocoo()
negative_links = int(np.sum((inner_block.row < inner_block.col)
                            & (inner_block.data > 1e-8)))
assert negative_links > 0

# Independent continuum value: harmonic polynomials Re z^n fitted on the outline
s = 0.5 * (1 - np.cos(np.linspace(0, np.pi, 801)))[:, None]
rim = np.vstack([points[1] + s * (points[2] - points[1]),
                 points[2] + s * (points[3] - points[2])])
z = rim[:, 0] + 1j * rim[:, 1]
basis = np.array([(z ** n).real for n in range(25)]).T
scale = np.abs(basis).max(axis=0)
coef = np.linalg.lstsq(basis / scale, outline_data(rim), rcond=None)[0] / scale
misfit = np.abs(basis @ coef - outline_data(rim)).max()
u_poly = coef[0]
assert misfit < 0.03
assert abs(u_poly - u_ref) < misfit + 1e-3

# Silicon patch
L_nm, V_volt, temperature, hot = 10.0, 0.1, 300.0, 358.0
mV = 1e3 * V_volt
eps_abs = eps_si * const.epsilon_0
kT_mV = 1e3 * const.k * temperature / const.e
hot_mV = 1e3 * const.k * hot / const.e
density_ratio = np.exp((u_bad[0] - u_ref) * mV / kT_mV)
density_ratio_hot = np.exp((u_bad[0] - u_ref) * mV / hot_mV)
grads, areas = hats(points, BAD)
fields = np.linalg.norm(np.einsum('tai,ti->ta', grads, u_bad[BAD]), axis=1)
field_V_nm = fields.max() * V_volt / L_nm
gap_eV = 1.12
n_cm3 = 1e17
source = -const.e * n_cm3 * 1e6 / eps_abs * (L_nm * 1e-9) ** 2 / V_volt
shift_coarse = solve(points, BAD, np.zeros(5), source)[0][0] * mV
shift_fine = solve(fine_pts, fine_tri, np.zeros(len(fine_pts)), source)[0][0] * mV
m_light, m_heavy = 0.19, 0.92


def wavelength_nm(mass):
    return 1e9 * const.h / np.sqrt(2 * np.pi * mass * const.m_e
                                   * const.k * temperature)


m_dos = (m_light ** 2 * m_heavy) ** (1 / 3)
Nc_cm3 = 12 / (wavelength_nm(m_dos) * 1e-7) ** 3

print(f"coupling w for 100/100 degrees: {w100:.5f} (dimensionless)")
print(f"circumcentre height over edge length, upper triangle: {centre_up:.5f}")
print(f"relative permittivity Si, oxide (rough inputs): {eps_si}, {eps_ox}")
print(f"Si coupling capacitance per depth: {eps_abs*w100*1e9:.5f} fF/um")
print(f"100/70 degrees, uniform permittivity: w = {w_same:.5f}")
print(f"100 in Si / 70 in oxide: eps_r-weighted coupling = {w_mixed:.5f}")
print(f"inputs: L = {L_nm} nm, V = {V_volt} V, T = {temperature} K")
for name, p in zip("OACBD", points * L_nm):
    print(f"vertex {name}: x = {p[0]:.4f} nm, y = {p[1]:.4f} nm")
print("couplings of O to A, C, B, D:", np.round(w_bad, 5))
print(f"sum of couplings of O: {w_bad.sum():.5f}")
print(f"phi_O / V: {u_bad[0]:.6f};  phi_O = {u_bad[0]*mV:.4f} mV")
print(f"exchanged data (A at 0, rest at V): phi_O / V = {u_over:.6f}")
print(f"energy/(eps V^2) with phi_O = 0: {energy_zero:.6f}")
print(f"energy/(eps V^2) with computed phi_O: {energy_bad:.6f}")
print("flipped mesh, couplings of O to A, C, B, D:", np.round(w_flip + 0.0, 5))
print(f"flipped mesh: coupling C-D = {w_CD:.5f}, phi_O = {abs(u_flip[0])*mV:.4f} mV")
for level, (at_O, lowest) in enumerate(history):
    print(f"refinement {level}: phi_O = {at_O*mV:.4f} mV, "
          f"lowest free node = {lowest*mV:.5f} mV")
print(f"flipped family, finest: phi_O = {history_flip[-1][0]*mV:.4f} mV")
print(f"negative couplings between free nodes, finest mesh: {negative_links}")
print(f"harmonic polynomial value at O: {u_poly*mV:.3f} mV")
print(f"its error bound (boundary misfit): {misfit*mV:.3f} mV")
print(f"kT/e at 300 K: {kT_mV:.3f} mV; at {hot:.0f} K: {hot_mV:.3f} mV")
print(f"Boltzmann density at O, coarse/finest mesh, 300 K: {density_ratio:.4f}")
print(f"same ratio at {hot:.0f} K: {density_ratio_hot:.4f}")
print(f"largest field in coarse mesh: {10*field_V_nm:.4f} MV/cm")
print(f"tunnelling length gap/(e coarse-mesh field), gap {gap_eV} eV: {gap_eV/field_V_nm:.1f} nm")
print(f"neglected electron density (rough input, taken as uniform): {n_cm3:.1e} cm^-3")
print(f"its shift of phi_O: coarse {shift_coarse:.4f} mV, fine {shift_fine:.4f} mV")
print(f"Si masses (rough inputs): {m_light}, {m_heavy} electron masses")
print(f"band density of states Nc: {Nc_cm3:.3e} cm^-3; n/Nc = {n_cm3/Nc_cm3:.5f}")
print(f"thermal wavelength, light mass: {wavelength_nm(m_light):.2f} nm")
print(f"thermal wavelength, heavy mass: {wavelength_nm(m_heavy):.2f} nm")
print("all good")
```

Running it gives:

```
coupling w for 100/100 degrees: -0.17633 (dimensionless)
circumcentre height over edge length, upper triangle: -0.08816
relative permittivity Si, oxide (rough inputs): 11.7, 3.9
Si coupling capacitance per depth: -0.01827 fF/um
100/70 degrees, uniform permittivity: w = 0.09382
100 in Si / 70 in oxide: eps_r-weighted coupling = -0.32177
inputs: L = 10.0 nm, V = 0.1 V, T = 300.0 K
vertex O: x = 0.0000 nm, y = 0.0000 nm
vertex A: x = 10.0000 nm, y = 0.0000 nm
vertex C: x = 5.0000 nm, y = 4.1955 nm
vertex B: x = -6.5270 nm, y = 0.0000 nm
vertex D: x = 5.0000 nm, y = -4.1955 nm
couplings of O to A, C, B, D: [-0.17633  1.96962  2.74748  1.96962]
sum of couplings of O: 6.51038
phi_O / V: -0.027084;  phi_O = -2.7084 mV
exchanged data (A at 0, rest at V): phi_O / V = 1.027084
energy/(eps V^2) with phi_O = 0: 0.507713
energy/(eps V^2) with computed phi_O: 0.505325
flipped mesh, couplings of O to A, C, B, D: [0.      1.79329 2.74748 1.79329]
flipped mesh: coupling C-D = 0.17633, phi_O = 0.0000 mV
refinement 0: phi_O = -2.7084 mV, lowest free node = -2.70840 mV
refinement 1: phi_O = 1.3213 mV, lowest free node = -0.61029 mV
refinement 2: phi_O = 2.0367 mV, lowest free node = -0.13983 mV
refinement 3: phi_O = 2.0347 mV, lowest free node = -0.01914 mV
refinement 4: phi_O = 1.9857 mV, lowest free node = -0.00105 mV
refinement 5: phi_O = 1.9602 mV, lowest free node = -0.00004 mV
refinement 6: phi_O = 1.9502 mV, lowest free node = -0.00000 mV
flipped family, finest: phi_O = 1.9516 mV
negative couplings between free nodes, finest mesh: 8001
harmonic polynomial value at O: 1.945 mV
its error bound (boundary misfit): 0.051 mV
kT/e at 300 K: 25.852 mV; at 358 K: 30.850 mV
Boltzmann density at O, coarse/finest mesh, 300 K: 0.8351
same ratio at 358 K: 0.8598
largest field in coarse mesh: 0.1549 MV/cm
tunnelling length gap/(e coarse-mesh field), gap 1.12 eV: 72.3 nm
neglected electron density (rough input, taken as uniform): 1.0e+17 cm^-3
its shift of phi_O: coarse -0.5491 mV, fine -0.4277 mV
Si masses (rough inputs): 0.19, 0.92 electron masses
band density of states Nc: 2.744e+19 cm^-3; n/Nc = 0.00364
thermal wavelength, light mass: 9.87 nm
thermal wavelength, heavy mass: 4.49 nm
all good
```
